\section*{Tracing an antiferroelectric double loop and checking its energy loss}

\section{The decision that depends on the spinodal}

Whether a calculated film is suited to energy storage depends on the field at which, during discharge, it leaves its polar state. If that field is positive and the state it enters has no polarization at zero field, the polarization charge has been returned by the time the voltage reaches zero. If it is negative, the film keeps a remanent polarization and acts as a memory element. A loop tracer that locates this field wrongly gets the loss wrong and, if the sign is wrong, the kind of device as well.

Take a uniform film with polarization $P$ and a nonpolar, antipolar-like order parameter $A$. At fixed temperature its free energy density is
\begin{equation}
f=\frac{a_1}{2}P^2+\frac{b_1}{4}P^4+\frac{a_2}{2}A^2+\frac{b_2}{4}A^4+\frac h2P^2A^2 ,
\label{f}
\end{equation}
with $a_2<0$ and $b_1,b_2,h>0$, so that $f$ is bounded below. The field $E$ is prescribed, and the function that decreases during relaxation is
\begin{equation}
g(P,A,E)=f(P,A)-EP .
\end{equation}
The algebra is in atomic units. In the example $P$ and $A$ are in $\mu$C/cm$^2$ and $E$ is in MV/cm. Their product is in J/cm$^3$, so no conversion factor enters. The coefficients, in the matching units, are the round values $a_1=-0.09$, $b_1=5\times10^{-4}$, $a_2=-0.58$, $b_2=2.6\times10^{-3}$ and $h=2\times10^{-3}$. The largest field is 3.5 MV/cm.

Equilibrium requires
\begin{align}
a_1P+b_1P^3+hPA^2-E&=0, \label{eqP}\\
A\,(a_2+b_2A^2+hP^2)&=0. \label{eqA}
\end{align}
At high field the film is polar with $A=0$. Equation (\ref{eqA}) then holds for every $P$, which suggests dropping $A$ and following
\begin{equation}
E=a_1P+b_1P^3
\label{polar}
\end{equation}
downward until the field turns. The turning point $a_1+3b_1P^2=0$ lies at $P=\sqrt{0.09/0.0015}=7.75$ $\mu$C/cm$^2$. There $b_1P^2=-a_1/3$, so $E=\tfrac23a_1P=-0.465$ MV/cm. On this reckoning the film reaches zero field with $P=\sqrt{0.09/0.0005}=13.4$ $\mu$C/cm$^2$ and is a memory element.

That conclusion is wrong for this model. The second derivatives of $g$ are
\begin{equation}
H=\begin{pmatrix}a_1+3b_1P^2+hA^2&2hPA\\2hPA&a_2+3b_2A^2+hP^2\end{pmatrix},
\label{H}
\end{equation}
and a state is locally stable when both eigenvalues are positive. For $A=0$ the matrix is diagonal. Its first entry is the slope $dE/dP$ of (\ref{polar}), which is all that the naive search watches. Its second entry, $a_2+hP^2$, changes sign at
\begin{equation}
P_c^2=-\frac{a_2}{h}=290,\qquad P_c=17.03\ \mu\mathrm{C/cm^2},
\end{equation}
where the field is
\begin{equation}
E_2=P_c(a_1+b_1P_c^2)=17.03\,(-0.09+0.145)=0.937\ \mathrm{MV/cm}.
\end{equation}
The slope there is still $-0.09+0.435=0.345$, so nothing in the $E(P)$ curve announces the instability. At the supposed remanent state the second entry is $-0.58+0.36=-0.22$, and any small $A$ grows. The film leaves the polar state at a positive field. The first design rule follows: keep every internal variable, and watch the lowest eigenvalue of $H$ rather than the turning of the field.

\section{The other branch ends differently}

For $A\neq0$, equation (\ref{eqA}) gives $A^2=-(a_2+hP^2)/b_2$, which is positive while $P^2<P_c^2$. Inserting this in (\ref{eqP}) gives
\begin{equation}
E=kP-mP^3,\qquad k=a_1-\frac{ha_2}{b_2},\qquad m=\frac{h^2}{b_2}-b_1 .
\label{mixed}
\end{equation}
Here $k=0.3562$ and $m=1.038\times10^{-3}$. This branch contains the zero-field state $P=0$, $A=14.94$ $\mu$C/cm$^2$, and is called nonpolar below although the field induces some $P$ on it. The state $P=0$ is stable only because $k>0$. With $a_2$, $b_2$ and $h$ each ten times smaller, $k$ is negative, and the film leaves $A=0$ at the same 0.937 MV/cm yet keeps a remanent polarization of about 11 $\mu$C/cm$^2$.

On this branch $H_{AA}=2b_2A^2>0$, so stability is decided by the determinant. With $hA^2=-ha_2/b_2-h^2P^2/b_2$,
\begin{align}
\det H&=2b_2A^2\left(a_1+3b_1P^2+hA^2-\frac{2h^2P^2}{b_2}\right)\nonumber\\
&=2b_2A^2\,(k-3mP^2)=2b_2A^2\,\frac{dE}{dP}.
\end{align}
Here the instability does coincide with a turning point of the field, a fold, at
\begin{equation}
P_1=\sqrt{\frac{k}{3m}}=10.69\ \mu\mathrm{C/cm^2},\qquad E_1=kP_1-\frac{k}{3P_1^2}P_1^3=\frac23kP_1=2.539\ \mathrm{MV/cm}.
\end{equation}

The two ends also differ in how they are approached. Near the fold, $E_1-E\simeq3mP_1(P_1-P)^2$, while $\det H$ is proportional to $P_1-P$ and the other eigenvalue stays finite. The lowest eigenvalue therefore vanishes as $(E_1-E)^{1/2}$. At $E_2$, where the nonpolar branches $\pm A$ meet the polar one in a pitchfork, it is $a_2+hP^2\simeq2hP_c(P-P_c)$, and $P-P_c$ is linear in $E-E_2$. When the distance from the end is raised from 0.001 to 0.004 MV/cm, the computed eigenvalue grows by a factor 2.02 at the fold and 4.00 at the pitchfork.

\section{Why the field is a poor step variable}

Differentiating the equilibrium conditions with respect to $E$ gives $H\,(dP/dE,\,dA/dE)^T=(1,0)^T$. At the fold $H$ is singular and $dP/dE$ diverges, so a march in $E$ fails where accuracy is needed. The remedy is to treat $y=(P,A,E)$ as a curve with arclength $s$, measured here with the numerical values in the units above. Its tangent $t$ obeys
\begin{equation}
\begin{pmatrix}H_{PP}&H_{PA}&-1\\H_{PA}&H_{AA}&0\end{pmatrix}t=0
\label{tan}
\end{equation}
and is the normalized cross product of the two rows. From a known point $y_0$, the next one solves
\begin{equation}
\nabla g(y)=0,\qquad t\cdot(y-y_0)=s
\label{corr}
\end{equation}
by Newton's method, where $\nabla$ acts on $(P,A)$. At the fold the rows of (\ref{tan}) are still independent because $H_{AA}\neq0$. The tangent is perpendicular to both, so the $3\times3$ Newton matrix is regular there.

At the pitchfork the second row vanishes and the tangent is no longer unique. The tracer therefore computes tangents only at stable points and solves the Newton equations in the least-squares sense, which tolerates the missing row. When a step ends with a nonpositive lowest eigenvalue, the zero is bracketed between $s=0$ and the full step, and a root finder locates it. In $s$ the eigenvalue crosses zero linearly at both kinds of end, since $P$ varies smoothly along the curve with nonzero rate.

\section{Where the jump goes}

At a spinodal the field is held and the state follows $dx/dt=-\nabla g$ with $x=(P,A)$. Then $dg/dt=-|\nabla g|^2\le0$, so each jump lowers $g$. The descent needs a small push along the soft direction. At the pitchfork this push deserves care. With $P$ frozen at $P_c$, a small $A$ raises $g$ by $b_2A^4/4$. Only when $P$ relaxes by $p$ does the energy fall:
\begin{equation}
\Delta g\simeq\frac{\sigma}{2}p^2+hP_cpA^2+\frac{b_2}{4}A^4,\qquad \sigma=a_1+3b_1P_c^2 .
\end{equation}
The minimum over $p$ is at $p=-hP_cA^2/\sigma$, which leaves
\begin{equation}
\Delta g\simeq\left(\frac{b_2}{4}-\frac{h^2P_c^2}{2\sigma}\right)A^4 .
\end{equation}
This is negative if $2h^2P_c^2/b_2>a_1+3b_1P_c^2$. Since $k=a_1+h^2P_c^2/b_2$, the condition is the same as $3mP_c^2>k$, that is, for $m>0$,
\begin{equation}
P_c>P_1 .
\label{cond}
\end{equation}

Here $17.03>10.69$ and the transition is discontinuous. If $b_1$ is raised to $1.2\times10^{-3}$ with the other coefficients held, $m$ falls to $3.38\times10^{-4}$ and $P_1^2$ rises to 351, above $P_c^2=290$. The nonpolar branch then runs into the polar one without a jump, at 4.39 MV/cm (above the largest field used elsewhere in the example), and the hysteresis disappears. On the rising sweep an eigenvalue sign test then fails. The arclength curve passes through $A=0$ to $-A$, and the lowest eigenvalue, proportional to $A^2$, touches zero without changing sign. On the falling sweep the eigenvalue of the polar branch does change sign, but no jump follows. A tracer meant to cover this case must therefore watch for $A$ changing sign on the way up, and continue onto a branch with $A\neq0$ on the way down.

In the example the landing state does not depend on the assumed mobilities. At $E_1$ the remaining root of (\ref{mixed}) is $-2P_1=-21.4$, beyond $-P_c$, where $A^2$ would be negative. Equation (\ref{polar}) has one real root, because $E_1$ exceeds 0.465 MV/cm, the height of its local maximum. That root, 20.64 $\mu$C/cm$^2$, is the only stable state. At $E_2$ the same argument leaves two states, $\pm A$, with equal $P$ and equal $g$. Their common polarization $P_A$ follows from (\ref{mixed}), whose roots at fixed field sum to zero:
\begin{equation}
kP-mP^3-E_2=-m(P-P_c)(P-P_A)(P+P_c+P_A).
\label{factor}
\end{equation}
Comparing the terms linear in $P$ gives $k=m(P_c^2+P_cP_A+P_A^2)$, hence
\begin{equation}
P_A=\frac{-P_c+\sqrt{4k/m-3P_c^2}}{2}=2.69\ \mu\mathrm{C/cm^2}.
\end{equation}

\section{A second route to the loop area}

The area of a traced loop can also be found from the energies at its jumps, which checks the quadrature and the record of the jumps. Along a stable stretch,
\begin{equation}
\frac{dg}{ds}=\nabla g\cdot\frac{dx}{ds}-P\frac{dE}{ds}=-P\frac{dE}{ds},
\end{equation}
because $\nabla g=0$. Written in $s$, this has no singularity at the fold. At jump $j$ the field is fixed and $g$ falls by $D_j=g_{\rm before}-g_{\rm after}$. Around a closed cycle the changes of $g$ sum to zero:
\begin{equation}
-\oint P\,dE-\sum_jD_j=0 .
\end{equation}
Closure up to $A\to-A$ is enough, since $g$ and $P$ do not change under it. The product $EP$ also returns to its initial value, so $\oint E\,dP=-\oint P\,dE$ and
\begin{equation}
\oint E\,dP=\sum_jD_j .
\label{area}
\end{equation}
Jumps contribute $E_j\Delta P_j$ on the left. The derivation did not use the form (\ref{f}), nor that the jumps occur at spinodals. It does need equilibrium between jumps and a constant temperature. The balance therefore cannot reveal a missed spinodal or a landing on the wrong equilibrium, since a loop with either fault obeys it too. Those are guarded against by the eigenvalue test and the descent.

For the downward jump, let $A$ stay relaxed while $P$ varies at fixed $E_2$. Then $dg/dP=kP-mP^3-E_2$. With $L=P_c-P_A$, $S=P_c+P_A$ and $P=S/2+u$, the factors in (\ref{factor}) give
\begin{align}
D_2&=m\int_{-L/2}^{L/2}\left(\frac{L^2}{4}-u^2\right)\left(\frac{3S}{2}+u\right)du\nonumber\\
&=m\,\frac{3S}{2}\,\frac{L^3}{6}=\frac m4SL^3 .
\end{align}
The term odd in $u$ integrates to zero. With $L=14.34$ and $S=19.72$, $D_2=15.10$ J/cm$^3$.

For the upward jump, integrating (\ref{mixed}) from the rest state gives $f=-a_2^2/(4b_2)+kP^2/2-mP^4/4$ on the nonpolar branch. At $E_1$ this yields $g=-42.525$ J/cm$^3$ before the jump. The polar state at 20.64 $\mu$C/cm$^2$ has $g=-48.883$ J/cm$^3$, so $D_1=6.36$ J/cm$^3$. One lobe of the double loop therefore costs
\begin{equation}
D_1+D_2=21.46\ \mathrm{J/cm^3}=0.134\ \mathrm{eV/nm^3}.
\end{equation}

The full bipolar cycle has four jumps, whose traced drops sum to 42.9230 J/cm$^3$. Trapezoidal quadrature of the traced loop with arc step 0.05 gives 42.9228. The difference is $-1.8\times10^{-4}$ J/cm$^3$, against $-7.3\times10^{-4}$ for step 0.10. The factor of four is that of a second-order quadrature error. Its sign also follows from the curves. For $P>0$, stretches covered in both directions cancel to leading order. What remains is the concave nonpolar curve traversed upward and the convex polar curve traversed downward, and chords underestimate $\int E\,dP$ on both.

A cruder calculation without continuation gives nearly the same lobe. The field is changed in steps of 0.025 MV/cm, $A$ is displaced by 0.001 $\mu$C/cm$^2$, and the state relaxes after each step. Weighting each change of $P$ with the mean of the old and new fields gives 21.44 J/cm$^3$. So close an agreement is partly luck: a spinodal can lie anywhere within its field step, which allows an error of about 0.3 J/cm$^3$.

\section{Stored energy and earlier jumps}

On a stable stretch $df=E\,dP$. At a jump the source supplies $E\Delta P=\Delta f+D$. Charging from zero to 3.5 MV/cm, where $P=22.24$ $\mu$C/cm$^2$, raises $f$ from $-32.35$ to 8.33, or by 40.68 J/cm$^3$. The source supplies $40.68+6.36\simeq47.0$ J/cm$^3$. Discharge returns $40.68-15.10\simeq25.6$ J/cm$^3$, or 0.160 eV/nm$^3$. The efficiency is 54\%, and the downward jump causes most of the loss.

The reason appears in $D(E)=g_{\rm nonpolar}-g_{\rm polar}$. Because $dg/dE=-P$ on each branch,
\begin{equation}
\frac{dD}{dE}=P_{\rm polar}-P_{\rm nonpolar}>0 ,
\end{equation}
the sign following from $P_{\rm polar}\ge P_c>P_1\ge P_{\rm nonpolar}$ between $E_2$ and $E_1$. The two energies are equal at 2.02 MV/cm. The upward spinodal lies 0.52 MV/cm above this field and the downward one 1.08 MV/cm below it. For jumps at other fields $E_u$ and $E_d$ in this interval, the lobe is $D(E_u)-D(E_d)$. It is largest for spinodal jumps and vanishes if both occur at the equal-energy field. Jumps at 2.2 and 1.4 MV/cm would cost 10.8 J/cm$^3$.

\section{Against a real capacitor}

The coefficients were chosen to lie in the rough regime of a 10 nm antiferroelectric-like zirconia film: fields of a few MV/cm, polarizations of some tens of $\mu$C/cm$^2$ and, here, a low-field relative permittivity of 33. They are not fitted to a sample, and only the magnitudes are matched. In zirconia the distortion of the nonpolar tetragonal phase persists in the polar orthorhombic phase, so the pitchfork at $E_2$ is a property of (\ref{f}) and not an established mechanism of the real film. Of the assumptions examined here, the one that changes the lobe most is switching at the spinodal. Suppose regions of 125 nm$^3$ switch as units at 300 K, with an attempt rate of $10^{12}$ Hz and a quarter period of 0.25 ms. If the field were held for that quarter period, a barrier of $\ln(2.5\times10^8)=19.3$ thermal energies could be crossed. Solving for the fields at which the model barrier has this height gives 2.34 and 1.46 MV/cm, and the lobe shrinks to 11.7 J/cm$^3$. A swept field spends less time near each switching point, so this estimate overstates the thermal reduction. It also depends on the assumed volume and omits domain-wall energy. It further supposes that each region spans the film from electrode to electrode. A compact region inside the film would carry bound charge on its surface. For a sphere in a medium of relative permittivity $\epsilon=33$, a polarization change $\Delta P=14$ $\mu$C/cm$^2$ costs $(\Delta P)^2/(6\epsilon\epsilon_0)\simeq11$ J/cm$^3$ for the completed switch. The saddle lies at a smaller $\Delta P$, so the barrier must be found with this term added to $g$. At 2.34 and 1.46 MV/cm the barriers rise to about 3.0 and 1.1 J/cm$^3$, above the 0.64 J/cm$^3$ that corresponds to 19.3 thermal energies, and the switched sphere no longer lies below its starting state. The estimate is rough, since the permittivity near the switching fields differs from its low-field value.

A 0.5 nm interfacial layer of permittivity 30 adds a voltage nearly proportional to $P$, which raises $a_1$ by 0.019. Retracing the loop with the same largest voltage, and with the field now read as voltage divided by the 10 nm film thickness, moves the switching fields to 2.74 and 1.26 MV/cm and the lobe to 18.8 J/cm$^3$. Other effects are smaller or concern the operating limits:
\begin{itemize}
\item The vacuum field energy, 0.54 J/cm$^3$ at full field, is stored and returned, so it leaves the loss unchanged.
\item Fowler--Nordheim tunnelling through a 2 eV barrier with mass 0.3 $m_e$, at full field for a whole 1 ms period, costs 0.008 J/cm$^3$. This figure is exponentially sensitive to the assumed inputs. It is 0.76 J/cm$^3$ for a 1.8 eV barrier, equals the whole lobe at about 1.65 eV, and is about 3 J/cm$^3$ for 2 eV with mass 0.2 $m_e$. Leakage through defects is not included.
\item With a heat capacity of 3 J/(cm$^3$ K), one lobe would warm an isolated film by 7 K. At a conductivity of 1 W/(m K), heat crosses the film in about 0.3 ns, so the isothermal assumption is reasonable if the electrodes carry the heat away.
\item Without the interfacial layer, the largest field is 0.88 of a rough breakdown field of 4 MV/cm, a narrow margin. With the layer, the field inside it reaches about $P/(30\epsilon_0)\simeq8$ MV/cm, twice that value. The layer result above therefore holds only if so thin a layer withstands this field without leaking.
\end{itemize}
Strain, the spread of switching fields between grains and the temperature dependence of the coefficients are left out, and their effect on the loss is not estimated here.
